# Quasi-harmonic thermal expansion of a molecular precursor crystal: test program

```python
"""Quasi-harmonic volume expansion of a molecular precursor crystal.

Result under test (all extensive quantities per mole):
    alpha_V = sum_i gamma_i c_i / (V B_T) = gamma C_V / (V B_T)
alpha_V : volumetric expansion coefficient at constant pressure
gamma_i : -d ln(omega_i)/d ln(V), mode Grueneisen parameter
c_i     : heat capacity of mode i at constant volume; C_V is their sum
gamma   : average of gamma_i weighted by c_i
V, B_T  : molar volume and isothermal bulk modulus at temperature T
The reduced volume is v = V / V_STATIC. External pressure is zero.
The direct side uses only numerical derivatives of the free energy F(v,T).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

R, NA, KB = sc.R, sc.N_A, sc.k
QUANTUM = sc.h * sc.c * 100.0          # joule per inverse centimetre

# Round parameters, rough regime of a heavy metal hexacarbonyl solid
V_STATIC = 125e-6                      # m^3/mol
B_STATIC = 10e9                        # Pa
MOLAR_MASS = 352.0                     # g/mol
# name, number of modes, wavenumber at v=1 in 1/cm, Grueneisen parameter
GROUPS = [("librations", 3, 45.0, 2.0),
          ("soft bends", 9, 75.0, 0.5),
          ("skeletal modes", 18, 450.0, 0.03),
          ("CO stretches", 6, 2000.0, 0.01)]
COUNT = np.array([g[1] for g in GROUPS], float)
WAVE0 = np.array([g[2] for g in GROUPS])
GAM0 = np.array([g[3] for g in GROUPS])
# Assumed values used only to size the neglected change of cell shape
SHEAR_STIFFNESS = 3e9                  # Pa
SHAPE_GAMMA = 2.0

# Nearest-neighbour 12-6 potential on an fcc lattice of molecular centres
WELL = B_STATIC * V_STATIC / 8.0       # static lattice energy depth, J/mol
PAIR_DEPTH = WELL / (6.0 * NA)         # J per pair
R0 = (np.sqrt(2.0) * V_STATIC / NA) ** (1.0 / 3.0)
STIFF = PAIR_DEPTH / R0**2             # N/m
MASS = MOLAR_MASS * sc.atomic_mass

NEIGHBOURS = np.array([p for p in np.ndindex(3, 3, 3)], float) - 1.0
NEIGHBOURS = NEIGHBOURS[np.sum(NEIGHBOURS**2, axis=1) == 2]
UNIT = NEIGHBOURS / np.sqrt(2.0)
assert len(UNIT) == 12


def make_mesh(n):
    """Geometric sums of the dynamical matrix on an offset n*n*n mesh."""
    cell = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
    indices = NEIGHBOURS @ np.linalg.inv(cell)
    kappa = (np.array(list(np.ndindex(n, n, n))) + 0.5) / n
    factor = 1.0 - np.cos(2 * np.pi * kappa @ indices.T)
    along = np.einsum("kr,ri,rj->kij", factor, UNIT, UNIT)
    total = factor.sum(axis=1)[:, None, None] * np.eye(3)
    return along, total


MESH = make_mesh(6)


def dynamical(v, mesh):
    """Dynamical matrix and its derivative with respect to ln v."""
    along, total = mesh
    a, b = v ** (-14.0 / 3.0), v ** (-8.0 / 3.0)
    radial, dradial = 156 * a - 84 * b, (-2184 * a + 672 * b) / 3
    trans, dtrans = 12 * (b - a), (168 * a - 96 * b) / 3
    scale = STIFF / MASS
    return (scale * ((radial - trans) * along + trans * total),
            scale * ((dradial - dtrans) * along + dtrans * total))


def wavenumbers(v, mesh=MESH):
    """Wavenumbers in 1/cm: translational phonons, then other groups."""
    squares = np.linalg.eigvalsh(dynamical(v, mesh)[0]).ravel()
    assert squares.min() > 0, "unstable lattice"
    phonons = np.sqrt(squares) / (2 * np.pi * sc.c * 100.0)
    return np.concatenate([phonons, WAVE0 * v ** (-GAM0)])


def weights(mesh=MESH):
    nk = len(mesh[0])
    return np.concatenate([np.full(3 * nk, 1.0 / nk), COUNT])


def gruneisen(v, mesh=MESH):
    """Mode Grueneisen parameters from first-order perturbation theory."""
    matrix, slope = dynamical(v, mesh)
    squares, vectors = np.linalg.eigh(matrix)
    change = np.einsum("kis,kij,kjs->ks", vectors, slope, vectors)
    return np.concatenate([(-change / (2 * squares)).ravel(), GAM0])


def static_energy(v):
    return WELL * (v**-4 - 2 * v**-2)


def free_energy(v, T, extra=None):
    w = wavenumbers(v)
    x = QUANTUM * w / (KB * T)
    modes = NA * QUANTUM * w / 2 + R * T * np.log(-np.expm1(-x))
    value = static_energy(v) + np.sum(weights() * modes)
    return value + (extra(v, T) if extra else 0.0)


def mode_energy_heat(v, T, mesh=MESH):
    w = wavenumbers(v, mesh)
    x = QUANTUM * w / (KB * T)
    energy = NA * QUANTUM * w * (0.5 + 1 / np.expm1(x))
    heat = R * (x / 2 / np.sinh(x / 2)) ** 2
    return energy, heat


STEP = 1e-3


def slope_F(v, T, extra=None):
    f = [free_energy(v + j * STEP, T, extra) for j in (-2, -1, 1, 2)]
    return (f[0] - 8 * f[1] + 8 * f[2] - f[3]) / (12 * STEP)


def bulk_direct(v, T):
    f = [free_energy(v + j * STEP, T) for j in (-2, -1, 0, 1, 2)]
    second = (-f[0] + 16*f[1] - 30*f[2] + 16*f[3] - f[4]) / (12 * STEP**2)
    return v * second / V_STATIC


def volume(T, extra=None):
    """Reduced volume at which the numerical pressure vanishes."""
    return brentq(slope_F, 0.98, 1.12, args=(T, extra), xtol=1e-13)


def alpha_direct(T, extra=None):
    h = T / 100.0
    return np.log(volume(T + h, extra) / volume(T - h, extra)) / (2 * h)


def state(T):
    """v, B_T, C_V, gamma and the Grueneisen-formula alpha_V."""
    v = volume(T)
    heat = weights() * mode_energy_heat(v, T)[1]
    bulk = bulk_direct(v, T)
    cv = heat.sum()
    gamma = np.sum(gruneisen(v) * heat) / cv
    return v, bulk, cv, gamma, gamma * cv / (v * V_STATIC * bulk)


# Main result: formula against the slope of the free-energy minimum
temperatures = [30.0, 100.0, 200.0, 300.0, 340.0]
table, worst = [], 0.0
for T in temperatures:
    row = state(T)
    direct = alpha_direct(T)
    worst = max(worst, abs(row[4] / direct - 1))
    table.append(row)
assert worst < 5e-4                    # finite temperature step

T = 300.0
v, bulk, cv, gamma, alpha = table[3]
V = v * V_STATIC
energy, heat = mode_energy_heat(v, T)
gam, wt = gruneisen(v), weights()

# Phonon Grueneisen parameters against differences of frequencies
d = 1e-4
gam_diff = -(np.log(wavenumbers(v * np.exp(d)))
             - np.log(wavenumbers(v * np.exp(-d)))) / (2 * d)
assert np.max(np.abs(gam_diff - gam)) < 1e-4

# Pressure formula at the volume where the numerical pressure is zero
p_static = WELL * (4 * v**-5 - 4 * v**-3) / V_STATIC
p_vib = np.sum(wt * gam * energy) / V
assert abs(p_static + p_vib) < 1e-6 * p_vib

# Mode formula for the bulk modulus against the curvature of F
dgam = (gruneisen(v * np.exp(d)) - gruneisen(v * np.exp(-d))) / (2 * d)
b_lattice = v * WELL * (20 * v**-6 - 12 * v**-4) / V_STATIC
b_vib = np.sum(wt * ((gam**2 + gam - dgam) * energy
                     - gam**2 * T * heat)) / V
assert abs((b_lattice + b_vib) / bulk - 1) < 1e-4


# Heat capacity at zero pressure from the enthalpy along V(T)
def enthalpy(temp):
    vol = volume(temp)
    return static_energy(vol) + np.sum(wt * mode_energy_heat(vol, temp)[0])


cp = (enthalpy(T + 1) - enthalpy(T - 1)) / 2.0
cp_formula = cv + alpha**2 * bulk * V * T
assert abs((cp - cv) / (cp_formula - cv) - 1) < 2e-3

# Finite heating: Simpson integral of the formula against volumes
T1, T2 = 250.0, 340.0
nodes = np.linspace(T1, T2, 5)
values = np.array([state(t)[4] for t in nodes])
integral = (T2 - T1) / 12 * np.dot([1, 4, 2, 4, 1], values)
growth = volume(T2) / volume(T1) - 1
assert abs(np.expm1(integral) / growth - 1) < 1e-4

# Wavevector mesh convergence of the sum of gamma_i c_i
fine = make_mesh(12)
sum_fine = np.sum(weights(fine) * gruneisen(v, fine)
                  * mode_energy_heat(v, T, fine)[1])
mesh_error = gamma * cv / sum_fine - 1
assert abs(mesh_error) < 5e-3

# Shares of the expansion and the misuse of the lattice average
n_ph = len(wt) - len(GROUPS)
drive = wt * gam * heat
shares = np.concatenate([[drive[:n_ph].sum()], drive[n_ph:]]) / drive.sum()
heats = np.concatenate([[np.sum((wt * heat)[:n_ph])], (wt * heat)[n_ph:]])
gamma_ext = drive[:n_ph + 1].sum() / heats[:2].sum()
alpha_misused = gamma_ext * cv / (V * bulk)
heat_static = wt * mode_energy_heat(1.0, T)[1]
alpha_stiff = np.sum(gruneisen(1.0) * heat_static) / (V_STATIC * B_STATIC)


# Neglected effect: anharmonic motion of one molecule in a fixed cage
def cage_term(order):
    t, w = np.polynomial.hermite.hermgauss(order)
    points = np.array(np.meshgrid(t, t, t, indexing="ij")).reshape(3, -1).T
    gauss = np.einsum("i,j,k->ijk", w, w, w).ravel() / np.pi**1.5

    def term(vol, temp):
        r = R0 * vol ** (1 / 3)
        k = 4 * STIFF * (132 * vol**(-14 / 3) - 60 * vol**(-8 / 3))
        u = np.sqrt(2 * KB * temp / k) * points
        dist2 = np.sum((r * UNIT[None] - u[:, None])**2, axis=2)
        q = (R0**2 / dist2)**3
        q0 = (R0 / r)**6
        rise = PAIR_DEPTH * (np.sum(q**2 - 2*q, axis=1) - 12*(q0**2 - 2*q0))
        rest = rise - k * np.sum(u**2, axis=1) / 2
        return -R * temp * np.log(np.sum(gauss * np.exp(-rest / (KB*temp))))
    return term


cage = cage_term(10)
assert abs(cage(v, T) - cage_term(14)(v, T)) < 1e-3 * abs(cage(v, T))
v_cage, alpha_cage = volume(T, cage), alpha_direct(T, cage)


# Neglected effect: shape strain s relaxed at fixed volume. The classical
# librations give F = G V_STATIC s^2/2 - 3 R T g v^2 s, minimised over s.
# The linear coupling (zero by symmetry in a cubic crystal), its factor v^2
# and a stiffness G independent of volume are assumptions. If G softens with
# volume as steeply as B_T, the change in alpha is several times larger.
def shape_term(vol, temp):
    force = 3 * R * temp * SHAPE_GAMMA * vol**2
    return -force**2 / (2 * SHEAR_STIFFNESS * V_STATIC)


v_shape, alpha_shape = volume(T, shape_term), alpha_direct(T, shape_term)
v_cold = volume(5.0)

print("INPUTS (round model values)")
print(f"static volume {V_STATIC*1e6:.1f} cm3/mol")
print(f"static bulk modulus {B_STATIC/1e9:.1f} GPa")
print(f"molar mass {MOLAR_MASS:.0f} g/mol")
print(f"static well depth {WELL/1e3:.1f} kJ/mol")
print(f"neighbour distance at v=1: {R0*1e9:.3f} nm")
for name, number, wave, g in GROUPS:
    print(f"{name}: {number} modes, {wave:.0f} 1/cm, gamma {g:.2f}")
print("T(K)  V(cm3/mol)  B_T(GPa)  C_V(J/mol/K)  gamma  alpha(1e-6/K)")
for temp, row in zip(temperatures, table):
    print(f"{temp:.0f}  {row[0]*V_STATIC*1e6:.2f}  {row[1]/1e9:.3f}  "
          f"{row[2]:.2f}  {row[3]:.4f}  {row[4]*1e6:.2f}")
print(f"largest formula/direct alpha mismatch {worst:.1e} (relative)")
print(f"expansion from static volume at 5 K: {(v_cold-1)*100:.3f} %")
print("DETAILS AT 300 K")
print(f"expansion from static volume {(v-1)*100:.3f} %")
ph = wavenumbers(v)[:n_ph]
print(f"mesh phonons: {ph.min():.1f} to {ph.max():.1f} 1/cm")
print(f"phonon gamma: {gam[:n_ph].min():.3f} to {gam[:n_ph].max():.3f}")
print(f"mean phonon gamma (c-weighted) {drive[:n_ph].sum()/heats[0]:.3f}")
names = ["translations"] + [g[0] for g in GROUPS]
for name, c, share in zip(names, heats, shares):
    print(f"{name}: C {c:.2f} J/mol/K, expansion share {share*100:.2f} %")
print(f"sum of gamma_i c_i {drive.sum():.2f} J/mol/K")
print(f"vibrational pressure {p_vib/1e9:.4f} GPa")
print(f"B_T parts: static {b_lattice/1e9:.3f}, modes {b_vib/1e9:.3f} GPa")
print(f"C_P {cp:.2f} J/mol/K; C_P-C_V {cp-cv:.2f} J/mol/K")
print(f"external-mode average gamma {gamma_ext:.3f}")
print(f"alpha if that gamma meets total C_V {alpha_misused*1e6:.1f} 1e-6/K")
print(f"that misuse overestimates by factor {alpha_misused/alpha:.2f}")
print(f"alpha with all v=1 values {alpha_stiff*1e6:.1f} 1e-6/K")
print(f"mesh error of sum gamma_i c_i {mesh_error*100:.3f} %")
print(f"volume growth {T1:.0f} to {T2:.0f} K: {growth*100:.3f} %")
print("NEGLECTED EFFECTS AT 300 K (under stated assumptions)")
print(f"cage anharmonicity: V {(v_cage/v-1)*100:+.3f} %, "
      f"alpha {(alpha_cage/alpha-1)*100:+.2f} %")
print(f"shape inputs: stiffness {SHEAR_STIFFNESS/1e9:.1f} GPa, "
      f"gamma {SHAPE_GAMMA:.1f}")
print(f"shape relaxation, volume-independent stiffness: V {(v_shape/v-1)*100:+.3f} %, "
      f"alpha {(alpha_shape/alpha-1)*100:+.2f} %")
print(f"compression by 760 Torr: {sc.atm/bulk*1e6:.1f} ppm")
print(f"heating that offsets it: {sc.atm/bulk/alpha:.3f} K")
print("all assertions hold")
```

It prints:

```
INPUTS (round model values)
static volume 125.0 cm3/mol
static bulk modulus 10.0 GPa
molar mass 352 g/mol
static well depth 156.2 kJ/mol
neighbour distance at v=1: 0.665 nm
librations: 3 modes, 45 1/cm, gamma 2.00
soft bends: 9 modes, 75 1/cm, gamma 0.50
skeletal modes: 18 modes, 450 1/cm, gamma 0.03
CO stretches: 6 modes, 2000 1/cm, gamma 0.01
T(K)  V(cm3/mol)  B_T(GPa)  C_V(J/mol/K)  gamma  alpha(1e-6/K)
30  125.94  9.514  65.32  1.6732  91.21
100  127.05  8.873  126.37  1.2551  140.70
200  129.00  7.871  189.51  0.8785  163.96
300  131.30  6.817  227.20  0.7482  189.93
340  132.33  6.379  236.49  0.7236  202.73
largest formula/direct alpha mismatch 2.1e-05 (relative)
expansion from static volume at 5 K: 0.633 %
DETAILS AT 300 K
expansion from static volume 5.038 %
mesh phonons: 5.9 to 43.4 1/cm
phonon gamma: 2.491 to 3.679
mean phonon gamma (c-weighted) 3.219
translations: C 24.90 J/mol/K, expansion share 47.14 %
librations: C 24.86 J/mol/K, expansion share 29.25 %
soft bends: C 74.07 J/mol/K, expansion share 21.79 %
skeletal modes: C 103.06 J/mol/K, expansion share 1.82 %
CO stretches: C 0.31 J/mol/K, expansion share 0.00 %
sum of gamma_i c_i 169.99 J/mol/K
vibrational pressure 0.4039 GPa
B_T parts: static 6.609, modes 0.207 GPa
C_P 236.89 J/mol/K; C_P-C_V 9.69 J/mol/K
external-mode average gamma 2.610
alpha if that gamma meets total C_V 662.5 1e-6/K
that misuse overestimates by factor 3.49
alpha with all v=1 values 132.9 1e-6/K
mesh error of sum gamma_i c_i -0.004 %
volume growth 250 to 340 K: 1.713 %
NEGLECTED EFFECTS AT 300 K (under stated assumptions)
cage anharmonicity: V -0.096 %, alpha -4.69 %
shape inputs: stiffness 3.0 GPa, gamma 2.0
shape relaxation, volume-independent stiffness: V +0.165 %, alpha +7.74 %
compression by 760 Torr: 14.9 ppm
heating that offsets it: 0.078 K
all assertions hold
```
